# Heavy-Hole and Light-Hole Ladders in a Hard-Wall (001) Well, part 1

(Sections cited here and not found follow in the second part.)

## First half: from one scalar hole to two ladders

### The fact to be explained

Take a GaAs well 10 nm wide, grown along [001], and let its walls be impenetrable. With the rounded band parameters given below, the five lowest hole levels at zero in-plane momentum lie at 11.28, 41.36, 45.12, 101.53 and 165.45 meV. Divided by the common energy 3.7603 meV, they become 3, 11, 12, 27 and 44.

These numbers belong to two sequences. The levels 3, 12 and 27 are $3n^2$ for $n=1,2,3$, while 11 and 44 are $11n^2$ for $n=1,2$. The levels 11 and 12 are close neighbours, yet they show no sign of repelling each other. This needs an explanation, because the Luttinger Hamiltonian has four coupled components and in general mixes heavy and light holes.

Hole energies are counted positive into the valence band, from the band edge of the well material. The $z$ axis is [001], the well occupies $0<z<L$, and $m_0$ is the free-electron mass. Angular-momentum matrices are in units of $\hbar$. The example uses the Luttinger parameters $\gamma_1=7.0$, $\gamma_2=2.0$ and $\gamma_3=2.9$, which are rough values for GaAs.

### Stage 1: one scalar hole

Begin with a single envelope function $\psi(z)$ and an inverse mass $g/m_0$, where $g>0$:

$$-\frac{\hbar^2 g}{2m_0}\psi''=E\psi,\qquad \psi(0)=\psi(L)=0 .$$

Multiply by $\psi^*$ and integrate over the well. The boundary term from integration by parts vanishes with $\psi$ at the walls, so

$$E\int_0^L|\psi|^2dz=\frac{\hbar^2g}{2m_0}\int_0^L|\psi'|^2dz .$$

The right side cannot be negative. It could vanish if $\psi$ were constant, but a constant that is zero at the walls is zero everywhere. Hence $E>0$, and we may write $E=\hbar^2gq^2/2m_0$ with $q>0$. The general solution is $a\sin qz+b\cos qz$. The wall at $z=0$ gives $b=0$, and the wall at $z=L$ gives $\sin qL=0$, so $q=n\pi/L$ with $n=1,2,\ldots$

The norm follows from $\int_0^L\sin^2(n\pi z/L)\,dz=L/2$. The states and energies are

$$\phi_n(z)=\sqrt{\frac2L}\sin\frac{n\pi z}{L},\qquad E_n=g\,n^2\varepsilon_L,\qquad \varepsilon_L=\frac{\hbar^2\pi^2}{2m_0L^2}. \tag{1}$$

The $\phi_n$ are complete: a function on the well can be continued as an odd function to $-L<z<L$, and its Fourier series then contains sines alone.

For the example $\hbar^2/2m_0=38.100$ meV nm², so $\varepsilon_L=38.100\,\pi^2/10^2=3.7603$ meV. This is the common energy found above.

**Limit.** When $L\to\infty$ at fixed $q=n\pi/L$, the spacing of the allowed $q$ goes to zero and the bulk relation $E=\hbar^2gq^2/2m_0$ remains. One scalar hole gives one ladder. The two values $g=3$ and $g=11$ must come from the internal structure of the band edge.

### Stage 2: three orbitals without spin

The valence-band edge is built from three orbitals $|x\rangle,|y\rangle,|z\rangle$ that transform like the coordinates. To second order in the wavevector $\mathbf k$, cubic symmetry fixes the form of their Hamiltonian. Bulk inversion asymmetry is neglected here, so that reflections such as $x\to-x$ are symmetries.

That reflection changes the sign of $|x\rangle$ and of $k_x$. The element between $|x\rangle$ and $|y\rangle$ must therefore be odd in $k_x$ and, by the same argument, odd in $k_y$. At second order it is proportional to $k_xk_y$. A diagonal element is even in each component. For $|x\rangle$ the directions $y$ and $z$ are equivalent, so it contains $k_x^2$ and $k_y^2+k_z^2$. Three constants remain, and the Luttinger parameters name them. In units of $\hbar^2/2m_0$,

$$h_{xx}=(\gamma_1+4\gamma_2)k_x^2+(\gamma_1-2\gamma_2)(k_y^2+k_z^2),\qquad h_{xy}=6\gamma_3k_xk_y, \tag{2}$$

with the other elements obtained by cyclic exchange.

**Limit.** Let $\gamma_2=\gamma_3$. Then $h_{ij}=(\gamma_1-2\gamma_2)k^2\delta_{ij}+6\gamma_2k_ik_j$. An orbital pointing along $\mathbf k$ has the coefficient $\gamma_1+4\gamma_2$, and one perpendicular to $\mathbf k$ has $\gamma_1-2\gamma_2$, whatever the direction of $\mathbf k$. The model is isotropic, as it should be when no cubic anisotropy is left.

For motion along $z$ the orbitals $|x\rangle$ and $|y\rangle$ have $g=\gamma_1-2\gamma_2=3$, which is the first ladder. The orbital $|z\rangle$ has $g=\gamma_1+4\gamma_2=15$, not 11. The missing ingredient is spin-orbit coupling.

### Stage 3: projection on $J=3/2$

Spin-orbit coupling splits the six spin-orbital states into a quartet with total angular momentum $J=3/2$ at the band edge and a doublet with $J=1/2$, deeper by $\Delta$. For now $\Delta$ is taken as large compared with the confinement energies, and the Hamiltonian is projected on the quartet.

In the basis of the three orbitals, the orbital angular momentum has the matrices $(L_i)_{ab}=-i\epsilon_{iab}$. Their product is

$$(L_iL_j)_{ab}=-\sum_c\epsilon_{iac}\epsilon_{jcb}=\sum_c\epsilon_{iac}\epsilon_{jbc}=\delta_{ij}\delta_{ab}-\delta_{ib}\delta_{aj}.$$

The second equality uses $\epsilon_{jcb}=-\epsilon_{jbc}$, and the third is the standard contraction of two antisymmetric symbols. The last term is the matrix of $|j\rangle\langle i|$. Hence

$$|i\rangle\langle i|=1-L_i^2,\qquad |i\rangle\langle j|+|j\rangle\langle i|=-(L_iL_j+L_jL_i)\quad(i\ne j).$$

Equation (2) has the diagonal part $(\gamma_1-2\gamma_2)k^2+6\gamma_2\sum_ik_i^2|i\rangle\langle i|$. Substitution gives

$$h=(\gamma_1+4\gamma_2)k^2-6\gamma_2\sum_ik_i^2L_i^2-6\gamma_3\sum_{i<j}k_ik_j(L_iL_j+L_jL_i). \tag{3}$$

Now project. The combination $L_iL_j+L_jL_i-\tfrac23\delta_{ij}L^2$ is a symmetric tensor with zero trace. By the Wigner–Eckart theorem, within one multiplet of fixed $J$ it is proportional to the same tensor built from $\mathbf J$:

$$L_iL_j+L_jL_i-\tfrac23\delta_{ij}L^2\;\to\;c\left[J_iJ_j+J_jJ_i-\tfrac23\delta_{ij}J^2\right].$$

One matrix element fixes $c$. In the state $J_z=3/2$ the orbital part has $L_z=1$ and the spin is up. For $i=j=z$, with $L^2=2$ and $J^2=15/4$, the left side is $2-\tfrac43=\tfrac23$ and the bracket is $\tfrac92-\tfrac52=2$. Therefore $c=1/3$. For $i\neq j$ this means

$$L_iL_j+L_jL_i\to\tfrac13(J_iJ_j+J_jJ_i).$$

For $i=j$ we have $2L_i^2\to\tfrac23J_i^2+\tfrac43-\tfrac56$, so

$$L_i^2\to\tfrac13J_i^2+\tfrac14 .$$

As a check, $J_z=3/2$ gives $L_z^2=\tfrac34+\tfrac14=1$, as it must.

Insert both replacements in equation (3). The constant $\tfrac14$ contributes $-\tfrac32\gamma_2k^2$, which turns $4\gamma_2$ into $\tfrac52\gamma_2$. The result is the Luttinger Hamiltonian

$$H=\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_ik_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i)\Big]. \tag{4}$$

**Limit.** For $\gamma_3=\gamma_2$ the last two sums combine into $-2\gamma_2(\mathbf k\cdot\mathbf J)^2$. The component of $\mathbf J$ along $\mathbf k$ is $\pm3/2$ or $\pm1/2$, so the bulk coefficients are

$$\gamma_1+\tfrac52\gamma_2-\tfrac92\gamma_2=\gamma_1-2\gamma_2,\qquad \gamma_1+\tfrac52\gamma_2-\tfrac12\gamma_2=\gamma_1+2\gamma_2 .$$

The second is 11 for the example. Spin-orbit coupling has lowered the light-hole coefficient from 15 to 11, because a state with $J_z=\pm1/2$ in the quartet is not purely of $|z\rangle$ type.

### Stage 4: put the quartet in the well

Confinement along $z$ destroys the conservation of $k_z$, which becomes the operator $-i\,d/dz$. The in-plane components remain numbers. Since the parameters are constant inside the well and the walls are impenetrable, no question of operator ordering arises. The boundary condition is that each of the four envelopes vanishes at both walls.

Set $k_x=k_y=0$. Each term with $i<j$ in equation (4) contains at least one in-plane component and drops out. So do the terms with $J_x^2$ and $J_y^2$. What remains is

$$H_0=-\frac{\hbar^2}{2m_0}\left[\gamma_1+\tfrac52\gamma_2-2\gamma_2J_z^2\right]\frac{d^2}{dz^2}. \tag{5}$$

The one angular-momentum matrix left is $J_z^2$. It follows that

$$[H_0,J_z]=0, \tag{6}$$

and in the basis $J_z=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$ the bracket in equation (5) is the diagonal matrix

$$\mathrm{diag}(\gamma_h,\gamma_l,\gamma_l,\gamma_h),\qquad \gamma_h=\gamma_1-2\gamma_2,\quad \gamma_l=\gamma_1+2\gamma_2 .$$

The boundary condition does not connect the components either. Both facts are needed: a diagonal differential equation with walls that mixed components would still give mixed states.

The problem is now four copies of Stage 1. Assume $\gamma_1>2\gamma_2>0$, so that both coefficients are positive. Equation (1) then gives

$$E_n^{\rm HH}=(\gamma_1-2\gamma_2)n^2\varepsilon_L,\quad J_z=\pm\tfrac32;\qquad E_n^{\rm LH}=(\gamma_1+2\gamma_2)n^2\varepsilon_L,\quad J_z=\pm\tfrac12. \tag{7}$$

The products $\phi_n(z)|J_z\rangle$ form a complete set for four-component functions in the well, because the sines are complete for each component. Equation (7) therefore contains the whole spectrum at zero in-plane momentum. Each level of a ladder is doubly degenerate, with the two signs of $J_z$ as partners.

The names refer to motion along $z$. The masses are $m_0/\gamma_h=0.3333\,m_0$ and $m_0/\gamma_l=0.0909\,m_0$. The lighter hole has the larger kinetic energy for the same wavelength, so its ladder is steeper. With $\gamma_h=3$ and $\gamma_l=11$, the arithmetic for the lowest levels is

$$3\times3.7603=11.28,\qquad 11\times3.7603=41.36,\qquad 12\times3.7603=45.12\ \text{meV}.$$

The first and third are HH1 and HH2, and the second is LH1. The separation of HH1 and LH1 is 30.08 meV.

### Why close levels do not repel

LH1 and HH2 are neighbours because $\gamma_l/\gamma_h=11/3$ is near 4. If the ratio were 4, the two would coincide. In general the ladders cross when

$$\frac{\gamma_1+2\gamma_2}{\gamma_1-2\gamma_2}=\frac{n_h^2}{n_l^2}$$

for some pair of integers. At such a point one may form superpositions of HH and LH states with the same energy, but this is a free choice of basis. The matrix element between them is zero, and the levels pass through each other as the parameters are varied.

Symmetry gives the reason without reference to the quadratic form of equation (4). In the inversion-symmetric cubic model, a quarter turn about $z$ leaves the well unchanged when $k_x=k_y=0$. It multiplies a state of given $J_z=m$ by $e^{-i\pi m/2}$. The four values of $m$ in the quartet give four different phases. A Hamiltonian with this symmetry cannot connect states with different phases, so higher powers of $k_z$ would change the spacing of the ladders but would not mix them.

The same reasoning allows any scalar potential $V(z)$. It multiplies all four components equally and commutes with $J_z$. The ladders of an inversion layer, where the potential is closer to a triangle than to a box, are therefore also uncoupled at zero in-plane momentum. Their energies no longer follow $n^2$.

### Limits and a numerical test

When $\gamma_2\to0$, both coefficients tend to $\gamma_1$ and each pair of levels merges into a fourfold one. The HH–LH separation for given $n$ is $4\gamma_2n^2\varepsilon_L$, so it measures how strongly the kinetic energy depends on the orientation of $\mathbf J$. When $\gamma_1\to2\gamma_2$, the heavy mass diverges and the HH ladder collapses towards the band edge. Beyond that point the HH energies have no lower bound and equation (7) loses its meaning. If $\gamma_3>\gamma_2$, the bulk Hamiltonian loses its lower bound earlier, at $\gamma_1=2\gamma_3$, because the heavy mass along [111] diverges first. At fixed parameters all levels scale as $L^{-2}$.

A test that does not assume sine functions puts the four envelopes on 149 interior grid points. The second derivative becomes a three-point difference, and the resulting matrix is diagonalized. The ten lowest states agree with equation (7) within 0.1 per cent in energy. Their light-hole weight is 0 or 1 with a largest deviation of $7\times10^{-16}$, which is rounding error.

## Second half: where the decoupling ends

### What is carried over

The well has width $L$ along $z$, with hard-wall states $\phi_n$ and energy unit $\varepsilon_L=\hbar^2\pi^2/2m_0L^2$. Holes have positive energy and obey the $J=3/2$ Luttinger Hamiltonian

$$H=\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_ik_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i)\Big]. \tag{8}$$

At zero in-plane momentum the levels are $\gamma_hn^2\varepsilon_L$ for $J_z=\pm3/2$ (HH) and $\gamma_ln^2\varepsilon_L$ for $J_z=\pm1/2$ (LH), where $\gamma_h=\gamma_1-2\gamma_2$ and $\gamma_l=\gamma_1+2\gamma_2$. The example has $L=10$ nm, $\gamma_1=7.0$, $\gamma_2=2.0$, $\gamma_3=2.9$ and $\varepsilon_L=3.7603$ meV. Its HH1, LH1 and HH2 levels are 11.28, 41.36 and 45.12 meV.

At zero in-plane momentum, the heavy and light holes of a hard-walled [001] well form two uncoupled ladders, so even close levels such as LH1 and HH2 do not repel. It remains to see what happens for other growth axes, in-plane motion, a finite spin-orbit splitting, finite barriers, a transverse field and real interfaces.

Numbers in the example were calculated in double precision.
